# Why Linear Pressure Dependence of Parabolic Oxidation Supports Molecular Oxygen Transport: verification in Python

```python
"""
Result under test: the parabolic oxidation constant B (x^2 ~ B t) is
proportional to p when O2 molecules carry the oxygen through the oxide, and to
sqrt(p) when independently dissolved neutral atoms in equilibrium carry it.
With both carriers B = (2/N) (Dm Cm + Da Ca / 2), and the pressure exponent is
1 - f/2, where f is the atomic share of that sum.
Symbols: p gas pressure, x oxide thickness, N number of O2 built into unit
volume of oxide, Cm and Ca molecular and atomic concentrations at the outer
surface, Dm and Da diffusivities, k interface rate constant, A = 2 Dm / k.
Example units: nm, s or h, Torr, K, eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_bvp, solve_ivp
from scipy.optimize import brentq
from scipy.special import gammaln


# Equilibrium of gas and dissolved species: explicit canonical sums
def closed_box(total_atoms, sites=1e7, atom_weight=3e-7, molecule_weight=1e-8):
    """Mean numbers of gas molecules, dissolved atoms, dissolved molecules."""
    atoms = np.arange(0, 801, 2)[:, None]
    molecules = np.arange(0, 2501)[None, :]
    gas = (total_atoms - atoms - 2 * molecules) / 2

    def log_choices(n):
        return gammaln(sites + 1) - gammaln(n + 1) - gammaln(sites - n + 1)

    log_w = (-gammaln(gas + 1) + log_choices(atoms)
             + atoms * np.log(atom_weight) + log_choices(molecules)
             + molecules * np.log(molecule_weight))
    w = np.exp(log_w - log_w.max())
    w /= w.sum()
    return (w * gas).sum(), (w * atoms).sum(), (w * molecules).sum()


gas1, atoms1, mols1 = closed_box(8000)
gas2, atoms2, mols2 = closed_box(32000)
exp_atoms = np.log(atoms2 / atoms1) / np.log(gas2 / gas1)
exp_mols = np.log(mols2 / mols1) / np.log(gas2 / gas1)
assert abs(exp_atoms - 0.5) < 0.003   # finite particle numbers
assert abs(exp_mols - 1.0) < 0.003

# Atoms on a ring of sites; clusters larger than a pair are forbidden.
# The pressure is chosen so that the ring stays dilute and, with strong
# binding, pairs far outnumber free atoms
bits = (np.arange(4096)[:, None] >> np.arange(12)) & 1
right = np.roll(bits, -1, axis=1)
right2 = np.roll(bits, -2, axis=1)
allowed = (bits * right * right2).sum(axis=1) == 0
n_atoms = bits.sum(axis=1)[allowed]
n_bonds = (bits * right).sum(axis=1)[allowed]


def ring_exponent(bond_factor):
    def mean_atoms(pressure):
        w = np.sqrt(pressure) ** n_atoms * bond_factor ** n_bonds
        return (w * n_atoms).sum() / w.sum()
    return np.log(mean_atoms(1.1e-14) / mean_atoms(1e-14)) / np.log(1.1)


exp_free, exp_paired = ring_exponent(1.0), ring_exponent(1e10)
assert abs(exp_free - 0.5) < 0.003
assert abs(exp_paired - 1.0) < 0.003


# Both carriers, exchanging inside the film: Dm = 1, Da = 2, thickness 1
def film_fluxes(pressure, rate):
    """Molecular flux at both faces and total flux at the inner face."""
    def equations(x, y):
        dissociation = rate * (y[0] - y[2] ** 2)
        return np.vstack([y[1], dissociation, y[3], -dissociation])

    def boundary(outer, inner):
        return np.array([outer[0] - pressure, outer[2] - np.sqrt(pressure),
                         inner[0], inner[2]])

    x = np.linspace(0, 1, 101)
    guess = np.vstack([pressure * (1 - x), -pressure + 0 * x,
                       np.sqrt(pressure) * (1 - x), -np.sqrt(pressure) + 0 * x])
    sol = solve_bvp(equations, boundary, x, guess, tol=1e-7, max_nodes=20000)
    assert sol.success
    return -sol.y[1, 0], -sol.y[1, -1], -sol.y[1, -1] - sol.y[3, -1]


for pressure in (0.1, 1.0):
    for rate in (0.0, 5.0, 200.0):
        total = film_fluxes(pressure, rate)[2]
        assert abs(total / (pressure + np.sqrt(pressure)) - 1) < 1e-4
mol_outer, mol_inner, flux_total = film_fluxes(1.0, 200.0)
assert mol_outer - mol_inner > 0.1    # exchange really redistributes the flux
exp_mixed = (np.log(film_fluxes(1.1, 200.0)[2] / film_fluxes(1 / 1.1, 200.0)[2])
             / (2 * np.log(1.1)))
assert abs(exp_mixed - (1 - 0.5 / 2)) < 1e-3


# Moving boundary with full diffusion, against the steady-profile estimate
def storage_error(ratio):
    """Relative reduction of B when the film must also be filled (Cm/N=ratio)."""
    def equations(x, y, q):
        return np.vstack([y[1], -x * q[0] * y[1]])

    def boundary(outer, inner, q):
        return np.array([outer[0] - 1, inner[0], inner[1] + q[0] / ratio])

    x = np.linspace(0, 1, 51)
    sol = solve_bvp(equations, boundary, x, np.vstack([1 - x, -1 + 0 * x]),
                    p=[ratio], tol=1e-9, max_nodes=20000)
    assert sol.success
    return 1 - sol.p[0] / ratio


storage_test = storage_error(0.01)
assert abs(storage_test - 0.01 / 3) < 0.01 ** 2   # next order in the ratio


# Atoms injected by slow dissociation at the outer surface
def injection(thickness, pressure=1.0):
    """Surface concentration and flux; thickness in units Da/(2 kr Ceq)."""
    c0 = brentq(lambda c: pressure - c * c - c / thickness, 0,
                np.sqrt(pressure), xtol=1e-15, rtol=1e-13)
    return c0, c0 / thickness


injection_rows = []
step = 1e-3
for thickness in (0.01, 1.0, 100.0):
    s = injection(thickness)[0]
    q = np.log(injection(thickness, np.exp(step))[1]
               / injection(thickness, np.exp(-step))[1]) / (2 * step)
    r = -np.log(injection(thickness * np.exp(step))[1]
                / injection(thickness * np.exp(-step))[1]) / (2 * step)
    assert abs(q - 1 / (1 + s * s)) < 1e-5
    assert abs(r - 2 * (1 - q)) < 1e-5
    injection_rows.append((thickness, q, r))

# Example inputs: rough typical values for dry oxidation of silicon
T = 1273.0                 # K
p_ref = 760.0              # Torr
D = 7e5                    # nm^2/s
C = 5e-5                   # O2 per nm^3 at p_ref
k_int = 8.5e3              # nm/s
density, molar_mass = 2.2, 60.08          # g/cm^3, g/mol
N = density / molar_mass * const.N_A * 1e-21
kT = const.k * T / const.e
B = 2 * D * C / N * const.hour            # nm^2/h
A = 2 * D / k_int                         # nm


def thickness_after(hours, B_value):
    return (-A + np.sqrt(A * A + 4 * B_value * hours)) / 2


growth = solve_ivp(lambda t, x: D * C / (N * (x + D / k_int)),
                   (0, 24 * const.hour), [0.0], rtol=1e-9, atol=1e-9)
assert abs(growth.y[0, -1] / thickness_after(24, B) - 1) < 1e-6
late = 1e8
x_exp_mol = np.log10(thickness_after(late, B) / thickness_after(late, B / 10))
x_exp_atom = np.log10(thickness_after(late, B)
                      / thickness_after(late, B / np.sqrt(10)))
assert abs(x_exp_mol - 0.5) < 1e-3 and abs(x_exp_atom - 0.25) < 1e-3


# Molecular transport with an interface reaction of order m
def interface_balance(x, pressure, m):
    """Inner concentration and flux, scaled to the same thin-film rate."""
    c = brentq(lambda v: pressure - v - 2 * x / A * v ** m, 0, pressure,
               xtol=1e-16, rtol=1e-13)
    return c, c ** m


order_rows = []
for x in (5.0, 100.0, 500.0):
    for m in (0.5, 0.75):
        c = interface_balance(x, 1.0, m)[0]
        y = np.log(interface_balance(x, np.exp(step), m)[1]
                   / interface_balance(x, np.exp(-step), m)[1]) / (2 * step)
        assert abs(y - 1 / (1 - c + c / m)) < 1e-5
        if m == 0.5:
            order_rows.append((x, c, y))

# Majority species and carrier can differ: Ca = 10 Cm, Da = 1e-4 Dm


def dissolved(P):
    return 2 * P + 10 * np.sqrt(P)


def carried(P):
    return P + 0.5 * 1e-4 * 10 * np.sqrt(P)


exp_solubility = np.log(dissolved(np.exp(step)) / dissolved(np.exp(-step))) / (2 * step)
exp_carried = np.log(carried(np.exp(step)) / carried(np.exp(-step))) / (2 * step)
assert exp_solubility < 0.6 and exp_carried > 0.999

# Atomic share allowed by a measured ratio B(76 Torr)/B(760 Torr)
drop = 0.1
measured_ratio = 1.05 * drop
share_ref = (measured_ratio - drop) / (np.sqrt(drop) - drop)
share_low = share_ref * np.sqrt(drop) / measured_ratio

# Neglected effects, as shifts of the exponent of the growth rate at fixed
# thickness over 76 to 760 Torr
x_film = 500.0
shift_order = 1 - np.log10(interface_balance(x_film, 1.0, 0.5)[1]
                           / interface_balance(x_film, 0.1, 0.5)[1])
stress, act_volume = 0.3e9, 0.01e-27      # Pa, m^3, rough
stress_energy = stress * act_volume / const.e
shift_stress = stress_energy / kT / np.log(10)
B_activation, T_offset = 1.2, 5.0         # eV (rough), K
shift_temp = B_activation / kT * T_offset / T / np.log(10)
water_pressure, water_factor = 0.1, 25.0  # Torr, rough B ratio wet/dry
water_B = water_factor * water_pressure / p_ref
shift_water = 1 - np.log10((1 + water_B) / (drop + water_B))
covolume = 32e-6                          # m^3/mol, rough
shift_gas = p_ref * const.torr * covolume / (const.R * T) / np.log(10)
site_density = 1.0                        # per nm^3, rough
shift_sites = C / site_density / np.log(10)
shift_sum = (shift_order + shift_stress + shift_temp + shift_water
             + shift_gas + shift_sites)
assert shift_sum < 0.5
arrival = (p_ref * const.torr
           / np.sqrt(2 * np.pi * 32.0 * const.atomic_mass * const.k * T)) * 1e-18
uptake = N * B / const.hour / (2 * x_film + A)

print(f"Box sum: exponent dissolved atoms {exp_atoms:.4f}, molecules {exp_mols:.4f}")
print(f"Ring sum: exponent free atoms {exp_free:.4f}, bound pairs {exp_paired:.4f}")
print(f"Film model: molecular flux outer {mol_outer:.3f}, inner {mol_inner:.3f}")
print(f"Film model: total flux {flux_total:.4f}, exponent {exp_mixed:.4f} (f = 0.5)")
print(f"Storage error of B at Cm/N = 0.01: {storage_test:.5f}")
for thickness, q, r in injection_rows:
    print(f"Slow injection, scaled x {thickness:g}: q = {q:.4f}, r = {r:.4f}")
print(f"Ca = 10 Cm, Da = 1e-4 Dm: exponent solubility {exp_solubility:.3f}, B {exp_carried:.5f}")
print(f"Temperature {T:.0f} K, kT {kT:.4f} eV")
print(f"O2 solubility at {p_ref:.0f} Torr {C:.1e} nm^-3 = {C * 1e21:.1e} cm^-3")
print(f"O2 diffusivity {D:.1e} nm^2/s, interface rate {k_int:.1e} nm/s")
print(f"Oxide density {density} g/cm^3, molar mass {molar_mass} g/mol")
print(f"O2 built into oxide N {N:.2f} nm^-3")
print(f"B at 760 Torr {B / const.hour:.3f} nm^2/s = {B:.0f} nm^2/h = {B * 1e-6:.4f} um^2/h")
print(f"A {A:.1f} nm")
print(f"Atomic model, same B: Da Ca {2 * D * C:.1f} nm^-1 s^-1")
for p in (7.6, 76.0, 760.0, 7600.0):
    Bm, Ba = B * p / p_ref, B * np.sqrt(p / p_ref)
    print(f"p {p:g} Torr: B molecules {Bm:.0f}, atoms {Ba:.0f} nm^2/h")
    print(f"  x after 24 h: molecules {thickness_after(24, Bm):.1f}, "
          f"atoms {thickness_after(24, Ba):.1f} nm")
print(f"Late-time thickness exponent: molecules {x_exp_mol:.3f}, atoms {x_exp_atom:.3f}")
print(f"Ratio B(76)/B(760) assumed measured {measured_ratio:.3f}")
print(f"Atomic share f: {100 * share_ref:.1f} % at 760 Torr, {100 * share_low:.1f} % at 76 Torr")
for x, c, y in order_rows:
    print(f"Half-order interface, x {x:.0f} nm: c = {c:.4f}, exponent {y:.3f}")
print(f"Neglected effects at x {x_film:.0f} nm, growth rate exponent shift over 76-760 Torr:")
print(f"  half-order interface {shift_order:.4f}")
print(f"  stress {stress * 1e-9:.1f} GPa x {act_volume * 1e27:.2f} nm^3 "
      f"= {stress_energy:.4f} eV: {shift_stress:.4f}")
print(f"  temperature offset {T_offset:.0f} K, activation {B_activation} eV: {shift_temp:.4f}")
print(f"  water {water_pressure} Torr, wet/dry B ratio {water_factor:.0f}: {shift_water:.4f}")
print(f"  gas covolume {covolume * 1e6:.0f} cm^3/mol: {shift_gas:.1e}")
print(f"  site filling, {site_density:.0f} site/nm^3: {shift_sites:.1e}")
print(f"  sum of magnitudes {shift_sum:.3f}")
print(f"Storage: Cm/N {C / N:.2e}, relative error of B {C / N / 3:.1e}")
print(f"Gas arrival {arrival:.2e}, oxide uptake {uptake:.2e} nm^-2 s^-1")
print(f"Uptake / arrival {uptake / arrival:.1e}")
print("OK")
```

Running it gives:

```
Box sum: exponent dissolved atoms 0.5000, molecules 0.9999
Ring sum: exponent free atoms 0.5000, bound pairs 0.9992
Film model: molecular flux outer 1.320, inner 0.318
Film model: total flux 2.0000, exponent 0.7500 (f = 0.5)
Storage error of B at Cm/N = 0.01: 0.00332
Slow injection, scaled x 0.01: q = 0.9999, r = 0.0002
Slow injection, scaled x 1: q = 0.7236, r = 0.5528
Slow injection, scaled x 100: q = 0.5025, r = 0.9950
Ca = 10 Cm, Da = 1e-4 Dm: exponent solubility 0.583, B 0.99975
Temperature 1273 K, kT 0.1097 eV
O2 solubility at 760 Torr 5.0e-05 nm^-3 = 5.0e+16 cm^-3
O2 diffusivity 7.0e+05 nm^2/s, interface rate 8.5e+03 nm/s
Oxide density 2.2 g/cm^3, molar mass 60.08 g/mol
O2 built into oxide N 22.05 nm^-3
B at 760 Torr 3.174 nm^2/s = 11428 nm^2/h = 0.0114 um^2/h
A 164.7 nm
Atomic model, same B: Da Ca 70.0 nm^-1 s^-1
p 7.6 Torr: B molecules 114, atoms 1143 nm^2/h
  x after 24 h: molecules 15.2, atoms 102.6 nm
p 76 Torr: B molecules 1143, atoms 3614 nm^2/h
  x after 24 h: molecules 102.6, atoms 223.4 nm
p 760 Torr: B molecules 11428, atoms 11428 nm^2/h
  x after 24 h: molecules 447.8, atoms 447.8 nm
p 7600 Torr: B molecules 114276, atoms 36137 nm^2/h
  x after 24 h: molecules 1575.8, atoms 852.6 nm
Late-time thickness exponent: molecules 0.500, atoms 0.250
Ratio B(76)/B(760) assumed measured 0.105
Atomic share f: 2.3 % at 760 Torr, 7.0 % at 76 Torr
Half-order interface, x 5 nm: c = 0.9411, exponent 0.515
Half-order interface, x 100 nm: c = 0.3167, exponent 0.759
Half-order interface, x 500 nm: c = 0.0257, exponent 0.975
Neglected effects at x 500 nm, growth rate exponent shift over 76-760 Torr:
  half-order interface 0.0102
  stress 0.3 GPa x 0.01 nm^3 = 0.0187 eV: 0.0741
  temperature offset 5 K, activation 1.2 eV: 0.0187
  water 0.1 Torr, wet/dry B ratio 25: 0.0126
  gas covolume 32 cm^3/mol: 1.3e-04
  site filling, 1 site/nm^3: 2.2e-05
  sum of magnitudes 0.116
Storage: Cm/N 2.27e-06, relative error of B 7.6e-07
Gas arrival 1.32e+09, oxide uptake 6.01e-02 nm^-2 s^-1
Uptake / arrival 4.5e-11
OK
```
